# Alloy scattering when a second subband opens in a square well

## Question

I'm stuck on an exercise about a quantum well whose channel is a random alloy. The well has infinite walls, and the electron starts in the first subband. I have to show that opening the second subband raises its total alloy scattering rate by a factor of five thirds.

I can argue for two other answers. Each subband has the same two-dimensional density of states, so a second set of final states ought to double the rate. On the other hand, the two envelope functions are orthogonal, so a very short-range potential ought not to connect them at all, and the rate shouldn't change.

Where does 5/3 come from? Does "opening" mean that the second subband has to contain electrons? And does the mobility of a real InGaAs channel then drop to three fifths?

## Answer

Your first argument has the right density of states but assumes equal matrix elements. Your second would hold for a potential uniform across the well, but alloy disorder varies from site to site. Both points are settled by averaging the squared matrix element over the disorder.

"Opening" refers to energy. Let $E$ be the electron's total energy, in-plane motion included, and let $E_n$ be the subband edges. Elastic scattering into subband 2 becomes possible when $E$ passes $E_2$, whether or not that subband is populated.

### The model

The well occupies $0<z<L$ and is filled uniformly by the alloy. The bands are parabolic with one mass $m$, and the states are

$$
\psi_{n\mathbf k}=\frac{e^{i\mathbf k\cdot\boldsymbol\rho}}{\sqrt A}\,\phi_n(z),\qquad
\phi_n=\sqrt{\frac2L}\,\sin\frac{n\pi z}{L},\qquad
E_n=\frac{\hbar^2\pi^2n^2}{2mL^2},
$$

where $A$ is the area. I treat scattering to lowest order (the golden rule), without screening or spin flips.

A fraction $x$ of the alloy sites carries species a, and the rest carry species b. Let $s_i=1$ if site $i$ holds a and $s_i=0$ otherwise, with independent occupations. The average crystal potential is already part of the band structure. What scatters is the deviation from it,

$$
\delta V(\mathbf r)=\sum_i c_i\,u(\mathbf r-\mathbf R_i),\qquad c_i=s_i-x,
$$

where $u$ is the difference between the two site potentials. It is short-ranged, so only its integral matters, which I write as $\int u\,d^3r=U\Omega$. Here $\Omega$ is the volume per alloy site and $U$ is an energy, the alloy potential.

The mean of $c_i$ is zero. Its variance follows from the two possible values, $1-x$ with probability $x$ and $-x$ with probability $1-x$:

$$
\langle c_i^2\rangle=x(1-x)^2+(1-x)x^2=x(1-x).
$$

Since different sites are independent, $\langle c_ic_j\rangle=x(1-x)\,\delta_{ij}$.

### Why orthogonality does not forbid the transition

The envelopes hardly change across one site, so they can be taken at the site position $(\boldsymbol\rho_i,z_i)$. The matrix element from $(1,\mathbf k)$ to $(n,\mathbf k')$ is then

$$
M=\frac{U\Omega}{A}\sum_i c_i\,\phi_n(z_i)\phi_1(z_i)\,e^{i(\mathbf k-\mathbf k')\cdot\boldsymbol\rho_i}.
$$

If every $c_i$ were the same, the sum over $z_i$ would approach $\int\phi_n\phi_1\,dz$, which vanishes for $n\ne1$. That is your orthogonality argument. Here the $c_i$ have random signs. Squaring gives a double sum over $i$ and $j$, and the average removes every term with $i\neq j$. In the remaining terms the phase factor has modulus one:

$$
\langle|M|^2\rangle=\frac{U^2\Omega^2}{A^2}\,x(1-x)\sum_i\phi_n^2(z_i)\phi_1^2(z_i).
$$

The sites have density $1/\Omega$, so the sum becomes $(A/\Omega)\int dz$, and

$$
\langle|M|^2\rangle=\frac{U^2\Omega\,x(1-x)}{A}\,F_{1n},\qquad
F_{1n}=\int_0^L\phi_1^2\,\phi_n^2\,dz.
$$

Independent sites add in intensity, not in amplitude. What counts is the overlap of the two probability densities, which is positive here even though the envelopes are orthogonal.

### The rate into each subband

The squared matrix element does not depend on $\mathbf k'$, so the golden rule needs only the number of final states per unit energy. The spin is fixed, so there is no factor of two for it. A ring in $k'$-space holds $A\,2\pi k'dk'/(2\pi)^2$ states, and $dE=\hbar^2k'dk'/m$, which gives

$$
g=\frac{A}{2\pi}\,\frac{k'dk'}{dE}=\frac{Am}{2\pi\hbar^2}
$$

for each subband with $E>E_n$, and zero otherwise. Therefore

$$
W_{1n}=\frac{2\pi}{\hbar}\,\langle|M|^2\rangle\,g
=\frac{m\,U^2\Omega\,x(1-x)}{\hbar^3}\,F_{1n}\qquad(E>E_n).
$$

The area has cancelled. Your equal densities of states are in this formula, and the two channels differ only through $F_{1n}$.

### The overlaps

Use $2\sin^2\theta=1-\cos2\theta$ to write $\phi_n^2=[1-\cos(2n\pi z/L)]/L$. Then

$$
F_{1n}=\frac1{L^2}\int_0^L\left[1-\cos\frac{2\pi z}{L}-\cos\frac{2n\pi z}{L}
+\cos\frac{2\pi z}{L}\cos\frac{2n\pi z}{L}\right]dz.
$$

The first term gives $L$. The two single cosines run over whole periods and give zero. The product equals

$$
\tfrac12\left[\cos\frac{2(n-1)\pi z}{L}+\cos\frac{2(n+1)\pi z}{L}\right].
$$

For $n=1$ the first cosine is 1, and the product integrates to $L/2$. For $n\ge2$ both cosines integrate to zero. Hence

$$
F_{11}=\frac{3}{2L},\qquad F_{1n}=\frac1L\quad(n\ge2).
$$

An electron that stays in subband 1 has final-state density concentrated where its initial density is already large, and this gives the extra half. The total rate for $E_2<E<E_3$, divided by its value for $E_1<E<E_2$, is

$$
\frac{W_{11}+W_{12}}{W_{11}}=\frac{3/2+1}{3/2}=\frac53 .
$$

The new channel adds two thirds of the old rate. It neither doubles the rate nor leaves it unchanged.

### More subbands, and the bulk limit

With $N$ subbands open, the sum of overlaps is $(3/2+N-1)/L=(N+1/2)/L$. Relative to one open subband, the rate is larger by

$$
\frac{N+1/2}{3/2}=\frac{2N+1}{3},
$$

which is $7/3$ for three subbands.

For a wide well at fixed $E$, write $K=\sqrt{2mE}/\hbar$. Subband $n$ is open if $n\pi/L<K$, so $N\approx KL/\pi$ and $(N+1/2)/L\to K/\pi$. The total rate tends to

$$
W\to\frac{m\,U^2\Omega\,x(1-x)}{\hbar^3}\,\frac K\pi .
$$

The bulk calculation gives the same. There the squared matrix element is $U^2\Omega x(1-x)$ divided by the volume, and the density of states per spin and volume is $mK/(2\pi^2\hbar^2)$. Multiplying their product by $2\pi/\hbar$ reproduces this expression. The steps merge into the smooth bulk rate.

### Where the alloy sits matters

The 5/3 was derived for disorder spread uniformly through the well. Suppose instead that the alloy is a thin layer at $z_0$. Each overlap is then proportional to the product of densities there, so the ratio is

$$
1+\frac{\phi_2^2(z_0)}{\phi_1^2(z_0)}
=1+\frac{\sin^2(2\pi z_0/L)}{\sin^2(\pi z_0/L)}
=1+4\cos^2\frac{\pi z_0}{L},
$$

by $\sin2\theta=2\sin\theta\cos\theta$. At the centre $\phi_2$ has a node and the ratio is 1, so opening the subband does nothing. Towards a wall the ratio approaches 5, although both rates become small there.

If the alloy fills the middle half, $L/4<z<3L/4$, the same integrands between the new limits give

$$
F_{11}=\frac1L\left(\frac34+\frac2\pi\right),\qquad
F_{12}=\frac1L\left(\frac12+\frac{2}{3\pi}\right).
$$

For $F_{11}$, the constant term contributes $1/2$, the term $-2\cos(2\pi z/L)$ contributes $2/\pi$, and the squared cosine contributes $1/4$. For $F_{12}$, the constant gives $1/2$, $-\cos(2\pi z/L)$ gives $1/\pi$, $-\cos(4\pi z/L)$ gives zero, and the product of cosines gives $-1/(3\pi)$. The ratio is 1.514.

### What happens to the mobility

Because $\langle|M|^2\rangle$ is independent of direction, the final $\mathbf k'$ is uniformly distributed in angle. The rate at which forward momentum is lost carries the weight $1-(k'/k)\cos\theta$, and the cosine averages to zero, also when $k'\ne k$. The momentum-loss rate therefore equals the total rate and rises by the same 5/3.

For the whole electron gas, the second subband must be included. Its electrons have overlaps $F_{22}=3/(2L)$ and $F_{21}=1/L$, so above $E_2$ they scatter at the same total rate as first-subband electrons of equal energy. Isotropic scattering feeds no net current from one subband into the other. So at zero temperature, with unscreened alloy scattering alone and a fixed well shape, the mobility does fall to 3/5 when the Fermi level passes $E_2$. At finite temperature electrons lie on both sides of the step, and other scattering adds to the rate, so three fifths is not a general rule for a channel.

### Numbers for an InGaAs-like well

Take $L=20$ nm, $m=0.043\,m_0$, $x=0.53$, $U=0.50$ eV and a cubic lattice constant $a=0.587$ nm. These are rough values in the regime of InGaAs between InAlAs barriers. There are four alloy sites per cubic cell, so $\Omega=a^3/4=0.0506$ nm³.

With $\hbar^2/m_0=0.0762$ eV nm², we have $m/\hbar^2=0.564$ eV⁻¹ nm⁻². The first level is

$$
E_1=\frac{\pi^2}{2(0.564)(20)^2}\ \text{eV}=21.9\ \text{meV},
$$

and $E_2=4E_1=87.4$ meV (from the unrounded $E_1$). The step thus lies 65.6 meV above the first subband edge, and the third subband opens 174.9 meV above that edge.

The disorder strength is

$$
U^2\Omega x(1-x)=(0.25)(0.0506)(0.249)=3.15\times10^{-3}\ \text{eV}^2\,\text{nm}^3 .
$$

With $F_{11}=1.5/20=0.075$ nm⁻¹,

$$
W_{11}=\frac{(0.564)(3.15\times10^{-3})(0.075)\ \text{eV}}{6.58\times10^{-16}\ \text{eV s}}
=2.02\times10^{11}\ \text{s}^{-1}.
$$

The second channel has $F_{12}=0.050$ nm⁻¹ and adds $1.35\times10^{11}$ s⁻¹, for a total of $3.37\times10^{11}$ s⁻¹. The alloy lifetime falls from 4.9 to 3.0 ps. Below the step, the alloy-only mobility $e/(mW_{11})$ is $2.0\times10^5$ cm²/Vs (20 m²/Vs).

The disorder average can be tested without using the overlap formula for the rate. Eight random alloys were drawn, each with about 57 million sites, and the golden-rule sum was taken over explicit plane-wave states, with the energy delta function replaced by a Gaussian of standard deviation 6 meV. At in-plane energies of 40 and 110 meV, the total rates came out as $2.08\times10^{11}$ and $3.42\times10^{11}$ s⁻¹. Their ratio is 1.65, about 1% below 5/3. The momentum-loss rates were $2.05\times10^{11}$ and $3.42\times10^{11}$ s⁻¹. All lie within 3% of the formulas. The sampling error of the total rates is about 1%, so their deviations are roughly two standard deviations. This tests the average and the state sum; the golden rule itself is assumed.

### How a real channel differs

A 20 nm well is fairly wide for a transistor channel. In this model a narrower one has a higher step, as $1/L^2$, and, for the same number of open subbands, a larger alloy rate, as $1/L$. The room-temperature mobility of good InGaAs is roughly $10^4$ cm²/Vs, far below the alloy-only figure. For the lightly filled well considered here, the main assumption that fails at 300 K is the absence of other scattering.

**Phonons.** Take a polar optical phonon of 34 meV and dielectric constants of 11.6 (high frequency) and 13.9 (static). With bulk phonon modes and unscreened coupling, a first-subband electron at the step emits phonons at $5.7\times10^{12}$ s⁻¹ and absorbs them at $1.8\times10^{12}$ s⁻¹. Together that is $7.5\times10^{12}$ s⁻¹. The extra alloy channel, $1.35\times10^{11}$ s⁻¹, is about 2% of this. The alloy part still rises by 5/3, but the electron's complete scattering rate barely changes there.

**Sharpness of the step.** Multiplying the combined alloy and phonon rate by $\hbar$ gives about 5 meV for the incoming electron, so the threshold is blurred over a few meV. For alloy scattering alone, $\hbar W$ is 0.3% of the step energy, so the golden rule is reasonable away from the threshold. Very close to $E_2$, the in-plane energy in subband 2 is no larger than the broadening, and a sharp step cannot be trusted.

**Barriers.** With barriers of 0.50 eV and mass $0.075\,m_0$, the step moves from 65.6 down to 47.6 meV, yet the overlap ratio stays at 1.668, with or without equally strong disorder in the barriers. The heavier barrier mass also makes the in-plane mass of the second subband about 0.6% larger than that of the first. With this included, the jump in the rate at $E_2$ is about 1.67 (1.674 to 1.675). The probability in the barriers is only 0.5% for the first state and 1.9% for the second. The levels nevertheless fall noticeably, because the envelope no longer has to vanish at the wall. If the barrier state decays as $e^{-\kappa z}$, continuity of $\phi$ and $\phi'/m$ gives the inner wave the slope $-(m/m_b)\kappa\phi$ at the wall, where $m_b$ is the barrier mass. It therefore extrapolates linearly to zero a distance $m_b/(m\kappa)$ beyond the wall, here a little under 2 nm on each side. The well acts as if it were wider. Since $\kappa\propto\sqrt{m_b}$ at a given energy, the heavier barrier mass lengthens this distance, but the levels would fall with equal masses too.

**Fields and charge.** With hard walls, a residual field of 10 kV/cm gives a ratio of 1.662. For a sheet density of $2\times10^{11}$ cm⁻² and symmetric remote doping, a single estimate from the unperturbed first-subband density gives 9 meV of band bending and a ratio of 1.677 (1.676 when iterated to self-consistency at 300 K). Both shifts are below 1% of 5/3, but only because the field and density are small. Transistor channels often hold ten times as much charge, frequently supplied from one side. The band bending can then exceed the subband step, and the ratio can move away from 5/3 by several per cent or more. In this hard-wall well at $2\times10^{12}$ cm⁻² and 300 K, a self-consistent calculation gives about 1.75 for symmetric doping and 1.43 for one-sided doping.

**Nonparabolicity.** Take $E(1+\alpha E)=\hbar^2(k^2+n^2\pi^2/L^2)/(2m)$, with $\alpha$ the inverse of a 0.75 eV gap. Differentiating at fixed $n$ gives $(1+2\alpha E)\,dE=\hbar^2k\,dk/m$, so every open subband has its density of states multiplied by the same factor $1+2\alpha E$. With unchanged envelopes, the jump at $E_2$ is still 5/3. The rate is no longer flat between thresholds, however. The factor is 1.057 at $E_1$ and 1.211 at $E_2$, so an electron just above the step scatters

$$
\frac53\times\frac{1.211}{1.057}=1.91
$$

times as fast as one at the bottom of subband 1. The step itself moves to 57.8 meV above the first edge.

**Temperature.** At 300 K, $k_BT=25.9$ meV. For the same sheet density and the parabolic hard-wall levels, 9.5% of first-subband electrons lie above the step. Their population-averaged alloy rate is therefore larger than $W_{11}$ by $1+\tfrac23(0.095)=1.06$, not by 5/3. The alloy-limited mobility falls by more than this average suggests, because fast electrons carry more of the current and are more likely to lie above the step. The first-subband edge is 32% occupied, so the gas is not fully dilute. The rates here leave out Pauli blocking. For elastic scattering, the net flow between two states is proportional to $f(1-f')-f'(1-f)=f-f'$, so blocking cancels from the momentum-relaxation problem.

These corrections were estimated one at a time and should not be read as a full device calculation. Interface roughness, screening of the alloy disorder, clustering of the alloy species and the angular effect of valence-band admixture are not included. Screening need not weaken both channels equally, so it can shift the ratio. Clustering would break the step $\langle c_ic_j\rangle\propto\delta_{ij}$. If the clusters are much smaller than the well width and the electron wavelength, they mainly rescale the disorder strength and leave the ratio close to 5/3; larger clusters change the ratio itself. The numerical output below gives the values to more digits.

## Computed values

```
Well width: 20.0 nm; mass: 0.043 m0
Alloy fraction: 0.53; alloy potential: 0.50 eV
Lattice constant: 0.587 nm
Volume per alloy site: 0.05057 nm^3
Temperature: 300 K; kT: 25.85 meV
E1, E2, E3: 21.86, 87.45, 196.76 meV
Step above first-subband edge: 65.59 meV
Third threshold above that edge: 174.90 meV
Overlaps F11, F12: 0.0750, 0.0500 1/nm
Rate 1 to 1: 2.0248e+11 1/s
Rate 1 to 2 when open: 1.3499e+11 1/s
Total alloy rate above step: 3.3746e+11 1/s
Alloy lifetime below, above: 4.939, 2.963 ps
Exact ratio: 5/3 = 1.66667
Ratio with three subbands open: 2.33333
Alloy-only mobility below step: 2.020e+05 cm2/Vs
Random alloys drawn: 8; sites in each: 56623104
Sampled kinetic energies: 40, 110 meV
Sampled total rates: 2.0763e+11, 3.4209e+11 1/s
Sampled rate ratio: 1.6476
Sampled momentum-loss rates: 2.0495e+11, 3.4201e+11 1/s
Ratio, alloy in middle half only: 1.5136
Barrier: 0.50 eV; barrier mass: 0.075 m0
Finite-barrier E1, E2: 15.83, 63.42 meV
Finite-barrier step: 47.59 meV
Probability in barriers, n=1,2: 0.0047, 0.0186
Finite-barrier ratio, disorder in well: 1.6676
Finite-barrier ratio, equal disorder everywhere: 1.6682
Residual field: 10.0 kV/cm; ratio: 1.6623
Sheet density: 2.0e+11 cm^-2
Charge bending: 9.13 meV; ratio: 1.6767
Band gap for nonparabolicity: 0.75 eV
Nonparabolic step: 57.85 meV
State-density factors at E1, E2: 1.0567, 1.2109
Fermi level minus E1: -18.91 meV
Occupation at first-subband edge: 0.3248
First-subband electrons above step: 9.51 %
Phonon energy: 34.0 meV
Dielectric constants, high and static: 11.6, 13.9
Phonon emission rate at step: 5.669e+12 1/s
Phonon absorption rate at step: 1.793e+12 1/s
Broadening hbar times total rate: 5.133 meV
Alloy-only hbar*rate/step energy: 0.00339
```
